# How Platinum Exclusion Lowers the Driving Force for NiSi2 Formation: a program that tests the result

```python
"""
Result under test: in Ni(1-x)Pt(x)Si with ideal metal-site mixing, and with
Pt excluded from NiSi2, the driving force per Ni transferred in
    NiSi(in solution) + Si -> NiSi2
is A(x) = A0 + kT ln(1-x), so Pt reduces it by R = -kT ln(1-x).

x: Pt fraction of metal sites in the present monosilicide
A0: driving force without Pt; k: Boltzmann constant; T: temperature
f: fraction of the initial Ni converted to NiSi2
Energies are in eV and lengths in nm inside the program.
Material parameters are round model values, not measured results.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.special import gammaln

k_ev = const.k / const.e
temperature = 1000.0
kT = k_ev * temperature
x0 = 0.05
A0 = 0.025
interface_energy = 0.35
volume_per_ni = 0.040


def reduction(x):
    return -kT * np.log(1 - x)


def log_arrangements(n_ni, n_pt):
    return gammaln(n_ni + n_pt + 1) - gammaln(n_ni + 1) - gammaln(n_pt + 1)


# Count all Pt placements explicitly before and after removing a Ni site.
def enumerate_placements(sites, pt_atoms):
    return sum(bin(pattern).count("1") == pt_atoms
               for pattern in range(2**sites))


count_before = enumerate_placements(12, 3)
count_after = enumerate_placements(11, 3)
assert abs(count_after / count_before - (1 - 3 / 12)) < 1e-14


# Gibbs energy of the complete system after a number of Ni atoms react.
def system_gibbs(reacted, n_ni, n_pt, g_ptsi):
    g_nisi, g_si = -0.90, 0.0
    g_nisi2 = g_nisi + g_si - A0
    remaining = n_ni - reacted
    return (remaining * g_nisi + n_pt * g_ptsi
            - reacted * g_si + reacted * g_nisi2
            - kT * log_arrangements(remaining, n_pt))


total_sites = 1_000_000
step = 1000
for x_test in (0.02, 0.05, 0.20):
    pt = round(total_sites * x_test)
    ni = total_sites - pt
    for pt_reference in (-1.2, -0.4):
        slope = (system_gibbs(step, ni, pt, pt_reference)
                 - system_gibbs(-step, ni, pt, pt_reference)) / (2 * step)
        # Tolerance covers finite crystal size and finite difference error.
        assert abs(-slope - (A0 - reduction(x_test))) < 1e-8


# Mean reduction during a finite conversion with all Pt left in solution.
def mixing_function(u, x):
    ni_part = u * np.log(u / (u + x)) if u > 0 else 0.0
    return ni_part + x * np.log(x / (u + x))


def mean_reduction(f, x):
    u = (1 - x) * (1 - f)
    return kT * (mixing_function(u, x)
                 - mixing_function(1 - x, x)) / (f * (1 - x))


def present_pt_fraction(f, x):
    return x / (x + (1 - x) * (1 - f))


for f_test in (0.05, 0.5, 0.9):
    integral = quad(lambda f: reduction(present_pt_fraction(f, x0)),
                    0, f_test)[0]
    assert abs(integral / f_test - mean_reduction(f_test, x0)) < 1e-10
pt = round(total_sites * x0)
ni = total_sites - pt
counted_unmixing = kT * log_arrangements(ni, pt) / ni
full_reduction = mean_reduction(1.0, x0)
# Tolerance covers logarithmic finite-size terms in the counted entropy.
assert abs(counted_unmixing / full_reduction - 1) < 1e-4

# Find the most probable conversion by searching all integer conversions.
x_eq = 1 - np.exp(-A0 / kT)
f_eq = 1 - x0 * (1 - x_eq) / (x_eq * (1 - x0))


def most_probable_conversion(x, sites=20000):
    n_pt = round(sites * x)
    n_ni = sites - n_pt
    reacted = np.arange(n_ni + 1)
    log_weight = log_arrangements(n_ni - reacted, n_pt) + reacted * A0 / kT
    return np.argmax(log_weight) / n_ni


f_search = most_probable_conversion(x0)
assert abs(f_search - f_eq) < 2 / (20000 * (1 - x0))
assert x_eq < 0.30 and most_probable_conversion(0.30) == 0

# Allow limited Pt solubility and maximize over disilicide composition.
def solubility_driving_force(y, x, penalty):
    return (A0 + (1 - y) * kT * np.log((1 - x) / (1 - y))
            + y * (kT * np.log(x / y) - penalty))


def soluble_formula(x, penalty):
    return A0 + kT * np.log(1 - x + x * np.exp(-penalty / kT))


pt_penalty = 0.20
optimum = minimize_scalar(
    lambda y: -solubility_driving_force(y, x0, pt_penalty),
    bounds=(1e-10, 0.5), method="bounded", options={"xatol": 1e-10})
pt_in_disilicide = optimum.x
soluble_drive = soluble_formula(x0, pt_penalty)
assert abs(-optimum.fun - soluble_drive) < 1e-10
strong = minimize_scalar(
    lambda y: -solubility_driving_force(y, x0, 1.0),
    bounds=(1e-12, 0.01), method="bounded", options={"xatol": 1e-12})
assert abs(-strong.fun - (A0 - reduction(x0))) < 1e-6


# Critical spherical nucleus at fixed effective interface energy.
def nucleus(A):
    radius = 2 * interface_energy * volume_per_ni / A
    barrier = (16 * np.pi * interface_energy**3
               * volume_per_ni**2 / (3 * A**2))
    atoms = 4 * np.pi * radius**3 / (3 * volume_per_ni)
    return radius, barrier, atoms


A_pt = A0 - reduction(x0)
for A_test in (A0, A_pt):
    def negative_work(r):
        return (4 * np.pi * r**3 * A_test / (3 * volume_per_ni)
                - 4 * np.pi * r**2 * interface_energy)
    peak = minimize_scalar(negative_work, bounds=(0.1, 2.5),
                           method="bounded", options={"xatol": 1e-9})
    radius, barrier, atoms = nucleus(A_test)
    assert abs(peak.x - radius) < 1e-5
    assert abs(-peak.fun - barrier) < 1e-9
radius_0, barrier_0, atoms_0 = nucleus(A0)
radius_pt, barrier_pt, atoms_pt = nucleus(A_pt)

# Non-ideal mixing energy: omega * N_Ni * N_Pt / N.
omega = 0.10
def excess_energy(n_ni, n_pt):
    return omega * n_ni * n_pt / (n_ni + n_pt)


excess_shift = (excess_energy(1 - x0 + 1e-5, x0)
                - excess_energy(1 - x0 - 1e-5, x0)) / 2e-5
assert abs(excess_shift - omega * x0**2) < 1e-10

# Other neglected effects. The misfit strain estimate is for a flat layer.
# It does not cover an embedded spherical nucleus: the reaction shrinks the
# solid by about 9 %, and unrelaxed strain from that could exceed A0.
# The nucleation barrier above assumes that this volume change is relaxed.
region_side = 5.0
volume_per_metal_nisi = 0.024
region_sites = region_side**3 / volume_per_metal_nisi
local_f = atoms_pt / (region_sites * (1 - x0))
assert 0 < local_f < 1
enrichment_shift = mean_reduction(local_f, x0) - reduction(x0)
biaxial_modulus_gpa = 150.0
misfit = 0.004
strain_energy = (biaxial_modulus_gpa * 1e9 * misfit**2
                 * volume_per_ni * 1e-27 / const.e)
reaction_entropy_k = 0.20
temperature_change = 100.0
A0_drift = reaction_entropy_k * k_ev * temperature_change
R_drift = reduction(x0) * temperature_change / temperature
interface_change = 0.10
barrier_interface_change = (1 + interface_change)**3 - 1

R0 = reduction(x0)
print("INPUTS (round model values)")
print(f"Temperature: {temperature:.0f} K")
print(f"Pt site fraction x: {x0:.2f}")
print(f"Pt-free driving force A0: {1000*A0:.1f} meV per Ni")
print(f"Effective interface energy: {interface_energy:.2f} eV/nm2")
print(f"NiSi2 volume per Ni: {volume_per_ni:.3f} nm3")
print("COUNTING CHECK: 12 metal sites, 3 Pt")
print(f"Arrangements before, after Ni removal: {count_before}, {count_after}")
print(f"Arrangement ratio: {count_after/count_before:.4f}")
print("DRIVING FORCE")
print(f"kT: {1000*kT:.3f} meV")
print(f"ln(1-x): {np.log(1-x0):.5f}")
print(f"Reduction R: {1000*R0:.3f} meV per Ni")
print(f"Reduction R converted: {R0*const.e*const.N_A:.1f} J/mol Ni")
print(f"Small-x estimate kTx: {1000*kT*x0:.3f} meV per Ni")
print(f"Remaining driving force: {1000*A_pt:.3f} meV per Ni")
print("TABLE: x, R (meV per Ni), R/A0 (%), barrier ratio")
for x in (0.02, 0.05, 0.10, 0.20):
    R = reduction(x)
    print(f"{x:.2f}, {1000*R:.3f}, {100*R/A0:.1f}, {(A0/(A0-R))**2:.3f}")
print("FINITE CONVERSION")
print(f"Pt fraction at half conversion: {present_pt_fraction(0.5,x0):.4f}")
print(f"Mean R to half conversion: {1000*mean_reduction(0.5,x0):.3f} meV per Ni")
print(f"Mean R to full conversion: {1000*full_reduction:.3f} meV per Ni")
print(f"Stopping Pt fraction x_eq: {x_eq:.4f}")
print(f"Stopping conversion, formula: {100*f_eq:.2f} %")
print(f"Stopping conversion, search: {100*f_search:.2f} %")
print("NUCLEATION: without Pt, with Pt")
print(f"Critical radius: {radius_0:.3f}, {radius_pt:.3f} nm")
print(f"Ni atoms in nucleus: {atoms_0:.0f}, {atoms_pt:.0f}")
print(f"Barrier: {barrier_0:.3f}, {barrier_pt:.3f} eV")
print(f"Barrier divided by kT: {barrier_0/kT:.1f}, {barrier_pt/kT:.1f}")
print("NEGLECTED EFFECTS (illustrative parameters)")
print(f"Mixing interaction: {omega:.2f} eV")
print(f"Its driving-force shift: {1000*excess_shift:+.3f} meV per Ni")
print(f"Pt energy penalty in NiSi2: {pt_penalty:.2f} eV")
print(f"Pt site fraction in NiSi2: {pt_in_disilicide:.5f}")
print(f"R with this solubility: {1000*(A0-soluble_drive):.3f} meV per metal atom")
print(f"Enrichment region side: {region_side:.1f} nm")
print(f"NiSi volume per metal atom: {volume_per_metal_nisi:.3f} nm3")
print(f"Ni converted in region: {100*local_f:.2f} %")
print(f"Increase of mean R by enrichment: {1000*enrichment_shift:.3f} meV per Ni")
print(f"Biaxial modulus: {biaxial_modulus_gpa:.0f} GPa; misfit: {100*misfit:.1f} %")
print(f"Misfit strain energy, flat layer only: {1000*strain_energy:.3f} meV per Ni")
print(f"Reaction entropy magnitude: {reaction_entropy_k:.2f} k per Ni")
print(f"A0 drift over {temperature_change:.0f} K: {1000*A0_drift:.3f} meV per Ni")
print(f"R drift over {temperature_change:.0f} K: {1000*R_drift:.3f} meV per Ni")
print(f"Interface-energy increase: {100*interface_change:.0f} %")
print(f"Resulting barrier increase: {100*barrier_interface_change:.1f} %")
print("finished without a failed check")
```

It prints:

```
INPUTS (round model values)
Temperature: 1000 K
Pt site fraction x: 0.05
Pt-free driving force A0: 25.0 meV per Ni
Effective interface energy: 0.35 eV/nm2
NiSi2 volume per Ni: 0.040 nm3
COUNTING CHECK: 12 metal sites, 3 Pt
Arrangements before, after Ni removal: 220, 165
Arrangement ratio: 0.7500
DRIVING FORCE
kT: 86.173 meV
ln(1-x): -0.05129
Reduction R: 4.420 meV per Ni
Reduction R converted: 426.5 J/mol Ni
Small-x estimate kTx: 4.309 meV per Ni
Remaining driving force: 20.580 meV per Ni
TABLE: x, R (meV per Ni), R/A0 (%), barrier ratio
0.02, 1.741, 7.0, 1.155
0.05, 4.420, 17.7, 1.476
0.10, 9.079, 36.3, 2.466
0.20, 19.229, 76.9, 18.766
FINITE CONVERSION
Pt fraction at half conversion: 0.0952
Mean R to half conversion: 6.061 meV per Ni
Mean R to full conversion: 18.007 meV per Ni
Stopping Pt fraction x_eq: 0.2518
Stopping conversion, formula: 84.36 %
Stopping conversion, search: 84.36 %
NUCLEATION: without Pt, with Pt
Critical radius: 1.120, 1.361 nm
Ni atoms in nucleus: 147, 264
Barrier: 1.839, 2.714 eV
Barrier divided by kT: 21.3, 31.5
NEGLECTED EFFECTS (illustrative parameters)
Mixing interaction: 0.10 eV
Its driving-force shift: +0.250 meV per Ni
Pt energy penalty in NiSi2: 0.20 eV
Pt site fraction in NiSi2: 0.00514
R with this solubility: 3.976 meV per metal atom
Enrichment region side: 5.0 nm
NiSi volume per metal atom: 0.024 nm3
Ni converted in region: 5.33 %
Increase of mean R by enrichment: 0.119 meV per Ni
Biaxial modulus: 150 GPa; misfit: 0.4 %
Misfit strain energy, flat layer only: 0.599 meV per Ni
Reaction entropy magnitude: 0.20 k per Ni
A0 drift over 100 K: 1.723 meV per Ni
R drift over 100 K: 0.442 meV per Ni
Interface-energy increase: 10 %
Resulting barrier increase: 33.1 %
finished without a failed check
```
